THE ODD-FAN-IN THEOREM FOR UNBROKEN DIFFUSION ROWS

A complementary gate can be laid out as one row of NMOS transistors and one row of PMOS transistors, crossed by shared gate lines. We derive a condition on the logic formula under which one left-to-right order of the inputs leaves both rows without a break. At each "Predict", work out an answer before reading on.

1. Premises

P1 (formula). The gate computes Y = NOT F, where F is built from inputs by AND (written ·) and OR (written +). Each occurrence of an input has its own label, so a signal that occurs twice counts as two labels. There are n labels in all. A formula is either a single label or a composition: the AND or the OR of k ≥ 2 smaller formulas, called its branches. The number k is the fan-in of that composition.

P2 (networks). Each label controls one NMOS switch, closed when the input is 1, and one PMOS switch, closed when it is 0. Source and drain are interchangeable. Every formula has an NMOS network and a PMOS network, each with two terminals; for a single label, each network is one transistor. In the NMOS network an AND joins its branches in series and an OR joins them in parallel. In the PMOS network these roles are exchanged. The NMOS network of F, the pull-down, lies between Y and ground, GND. The PMOS network, the pull-up, lies between the supply VDD and Y.

P3 (layout). Each label occupies one column, which holds its NMOS transistor in one row and its PMOS transistor in the other. A transistor has a diffusion region on each side of its gate and may be placed either way round. Two neighbours in a row share a region if their facing ends belong to the same circuit node. Otherwise a break must separate them. Separate regions of one node are joined by metal, which we take to be available wherever needed.

P4 (odd fan-in). Every composition in F has an odd number of branches.

An arrangement is a choice of the order of the parts along every series chain in both networks.

2. What may be reordered

Predict: can a change of arrangement change the logic function?

It cannot. A series connection conducts when all its parts conduct, and a parallel connection conducts when at least one does. Neither condition refers to order. These are the conditions for AND and OR, so the pull-down conducts if and only if F = 1.

A single PMOS switch conducts when its input is 0. Suppose the PMOS network of each branch conducts if and only if that branch has the value 0. An AND is 0 when at least one branch is 0, which is the parallel condition. An OR is 0 when all branches are 0, which is the series condition. By induction, the pull-up conducts if and only if F = 0.

Every arrangement therefore gives Y = NOT F. In this sense, reordering series parts is allowed.

3. From rows to paths

Treat each network as a graph whose vertices are the circuit nodes and whose edges are the transistors, named by their labels. An Euler path is a sequence

v₀, e₁, v₁, e₂, …, eₙ, vₙ

in which every edge appears once and edge eⱼ joins nodes vⱼ₋₁ and vⱼ. Nodes may repeat. The list e₁ e₂ … eₙ is the order of the path.

Predict: what does an unbroken row correspond to in the graph?

Read the row from left to right: region, gate, region, gate, and so on. Every transistor appears once, between its own two nodes, so the row spells an Euler path. Conversely, given an Euler path, place transistor eⱼ with vⱼ₋₁ on its left and vⱼ on its right. All facing ends then agree, and no break is needed.

By P3 the two rows have the same column order. Both can be unbroken if and only if that order is a common order, meaning the order of an Euler path in each of the two graphs.

We also need a degree rule. The degree of a node is the number of edges that meet there. Each passage through a node uses two of them, so a node of odd degree must be an end of any Euler path. A graph with more than two such nodes has no Euler path.

4. Crossing a composition

Call an Euler path of a two-terminal network a crossing if it starts at one terminal and ends at the other. Read backwards, it is a crossing from the opposite terminal. Suppose that each branch of a composition has a crossing.

For a series connection, start at either end and cross the branches as they are met. Each crossing ends where the next begins, and the last ends at the far terminal. This works for any k, with the sequence of branches set by the chain and the starting terminal.

Predict: k branches lie in parallel between terminals s and t. You start at s and cross them one after another. Where do you finish?

Let σⱼ be 0 if you stand at s after j branches, and 1 if you stand at t. Each crossing changes sides, so σ₀ = 0 and σⱼ = 1 − σⱼ₋₁. Subtracting 1/2 gives σⱼ − 1/2 = −(σⱼ₋₁ − 1/2). This difference starts at −1/2 and changes sign at each step, so

σⱼ = [1 − (−1)ʲ]/2.   (1)

You finish at t for odd k and back at s for even k. A parallel connection with odd k thus has a crossing for any sequence of its branches. The branch in position j is entered at s when j is odd and at t when j is even.

5. The theorem

Predict: each composition is in series in one network and in parallel in the other. Which network should set the sequence of branches? What freedom must an induction hypothesis provide?

The series network should set the sequence, because the parallel network accepts any. The parallel network enters successive branches from opposite sides, so the hypothesis must allow either starting terminal in each network.

Theorem. Under P1–P4, take any arrangement. Choose a starting terminal in the NMOS network and, independently, one in the PMOS network. Then the two networks have crossings from these terminals with one common order.

The proof is by induction on the number of labels. For a single label, each network is one edge, which can be crossed from either end.

Now take a composition of k branches, and suppose the theorem holds for all formulas with fewer labels. Call S the network in which this composition is a series connection, and Q the one in which it is a parallel connection.

(a) Number the branches T₁, …, Tₖ as they are met along S from its chosen start. Name the nodes along that chain u₀, …, uₖ, so that Tⱼ lies between uⱼ₋₁ and uⱼ. In Q, call the chosen start s and the other terminal t.

(b) Give Tⱼ the starting terminal uⱼ₋₁ in S. In Q, give it s if j is odd and t if j is even.

(c) Each branch has fewer labels than the whole and satisfies P4. The hypothesis therefore supplies an order wⱼ that crosses Tⱼ in both networks from these terminals.

(d) Write these orders one after another:

w = w₁ w₂ … wₖ.   (2)

Predict: what must be checked to show that w crosses both networks, and which check uses the oddness of k?

There are three checks. First, every label occurs once in w, because each belongs to one branch and occurs once in that branch's order.

Second, the pieces join. In S, wⱼ ends at uⱼ, where the next piece starts. In Q, it ends at t for odd j and at s for even j, which is the start that step (b) gave to the next piece.

Third, w ends at the far terminal. In S it ends at uₖ. In Q, equation (1) gives σₖ = 1 because k is odd, so it ends at t. This last check lets the composition serve as a branch at the next level, and it completes the induction.

Applied to F and combined with Section 3, the theorem shows that both diffusion rows can be laid out without a break, with one input order.

6. Prescribing the order

The theorem takes an arrangement and produces an order.

Predict: can we instead demand that the columns follow the order in which the labels are written in F?

We can, by allowed reordering. Choose the two starting terminals. Reorder the series chain of the outermost composition so that its branches are met in their written sequence. Step (b) then fixes the starting terminals of each branch. Repeat inside each branch, down to single labels.

No two demands conflict: each composition is in series in just one network, so its chain is set once, and reordering inside a branch leaves that branch's terminals in place. Step (a) now numbers the branches as written at every level, so equation (2) gives the written order.

Corollary. Under P1–P4, after allowed reordering of series parts, the written order of F is a common order.

7. Even fan-in

Predict: does an even fan-in force a break?

It need not. For F = a·b, the pull-down has the Euler path Y, a, x, b, GND, where x is its inner node, and the pull-up has VDD, a, Y, b, VDD. Both have the order a b. Thus P4 is sufficient for unbroken rows but not necessary.

Still, P4 cannot be dropped from the theorem. Take F = a·b + c + d·e + g, with the pull-up chained as written. Its successive parallel groups contain 2, 1, 2 and 1 edges, so its five nodes have degrees 2, 3, 3, 3 and 1. Four are odd. By the degree rule, this arrangement needs a break for every column order.

8. Numerical illustration: the AOI333 gate

The AND-OR-invert gate with three products of three inputs has n = 9 and

F = A₁·A₂·A₃ + B₁·B₂·B₃ + C₁·C₂·C₃.

All four compositions have fan-in 3, so P4 holds. Arrange the pull-down as three chains with inner nodes x₁ to x₆:

Y, A₁, x₁, A₂, x₂, A₃, GND
Y, B₁, x₃, B₂, x₄, B₃, GND
Y, C₁, x₅, C₂, x₆, C₃, GND

In the pull-up, put the three A transistors in parallel between VDD and a node z₁, the B transistors between z₁ and z₂, and the C transistors between z₂ and Y.

Predict: starting at Y in the pull-down and VDD in the pull-up, which order do steps (a) to (d) give?

The pull-up chain sets the sequence A, B, C. By equation (1), the pull-down enters the B chain from GND, so that chain is read backwards. The order is A₁ A₂ A₃ B₃ B₂ B₁ C₁ C₂ C₃, and the unbroken rows are

NMOS: Y, A₁, x₁, A₂, x₂, A₃, GND, B₃, x₄, B₂, x₃, B₁, Y, C₁, x₅, C₂, x₆, C₃, GND

PMOS: VDD, A₁, z₁, A₂, VDD, A₃, z₁, B₃, z₂, B₂, z₁, B₁, z₂, C₁, Y, C₂, z₂, C₃, Y

To turn breaks into width, take a model in which every diffusion region counts as one gate pitch p, and a break takes one gate position that holds no transistor. Let q count the gaps between neighbouring columns at which at least one row is broken. Since the columns are aligned, each such gap widens both rows. The gaps cut the columns into q + 1 runs, and a run of m transistors has m + 1 regions. Summing over the runs gives the width

W = (n + q + 1)p.   (3)

With an assumed pitch p = 50 nm, the unbroken layout has W = 10p = 500 nm. This is the model's minimum, since q cannot be negative.

Predict: how wide is the gate if we keep this arrangement but use the written order A₁ A₂ A₃ B₁ B₂ B₃ C₁ C₂ C₃?

In the pull-down, A₃ and B₁ have no node in common, and neither have B₃ and C₁. Each of the three chains is unbroken in itself. The pull-up stays unbroken, because exchanging the parallel edges B₁ and B₃ leaves its node sequence unchanged. Hence q = 2 and W = 12p = 600 nm.

Now apply the corollary: reverse the B chain, putting B₁ next to GND and B₃ next to Y. The logic function is unchanged, and the written order becomes a common order. Both breaks disappear, and the model gate narrows from 600 nm to 500 nm, a saving of 16.7 percent.